# How a rigid scissor shift changes velocity and position matrix elements: verification in Python

```python
"""Result under test: a rigid scissor S = DELTA * P_c (P_c projects on all empty
states) turns the interband velocity v0_cv into v0_cv * (E_cv + DELTA) / E_cv
and leaves the interband position element xi_cv = i <u_c | d u_v / dk> unchanged.
E_cv: uncorrected transition energy; v0: velocity of the uncorrected Hamiltonian.
Units: eV, nm, fs. Velocity matrices called 'slope' hold hbar*v = dH/dk in eV nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

HBAR = const.hbar / const.e * 1e15                      # eV fs
HBAR2_M = const.hbar**2 / (const.m_e * const.e) * 1e18  # hbar^2/m, eV nm^2
KB = const.k / const.e                                  # eV/K
RYDBERG = const.value("Rydberg constant times hc in eV")

PERIOD = 0.51        # nm
GAP0 = 4.1           # eV, uncorrected gap
DELTA = 1.7          # eV, scissor
SECOND = 0.2         # second harmonic relative to the first
PHASE = np.pi / 2    # phase of second harmonic; makes the crystal polar
G = 2 * np.pi / PERIOD
EDGE = np.pi / PERIOD
ORDERS = np.arange(-10, 11)
STEP = 1e-3          # 1/nm, step of numerical k derivatives


def bloch(k, strength):
    """Plane-wave Bloch Hamiltonian with a local polar potential."""
    h = np.diag(0.5 * HBAR2_M * (k + ORDERS * G)**2).astype(complex)
    n = len(ORDERS)
    h += strength * (np.eye(n, k=1) + np.eye(n, k=-1))
    second = SECOND * strength * np.exp(1j * PHASE)
    h += second * np.eye(n, k=-2) + np.conj(second) * np.eye(n, k=2)
    return h


def direct_gap(ham, k):
    e = eigh(ham(k), eigvals_only=True)
    return e[1] - e[0]


def tune(gap):
    return brentq(lambda s: direct_gap(lambda k: bloch(k, s), EDGE) - gap,
                  0.5, 15.0, xtol=1e-12)


def scissored(ham, filled=1, stretch=0.0, bottom=0.0):
    """Add the shift to all empty states, found afresh at each k."""
    def corrected(k):
        h = ham(k)
        e, u = eigh(h)
        c = u[:, filled:]
        shift = DELTA + stretch * (e[filled:] - bottom)
        return h + (c * shift) @ c.conj().T
    return corrected


def slope(ham, k, u):
    """Matrix of dH/dk in the states u, by central difference."""
    d = (ham(k + STEP) - ham(k - STEP)) / (2 * STEP)
    return u.conj().T @ d @ u


def position(ham, k, bra, ket):
    """i <bra | d ket / dk> for the lowest band, neighbours aligned to ket."""
    sides = []
    for q in (k + STEP, k - STEP):
        w = eigh(ham(q))[1][:, 0]
        overlap = np.vdot(ket, w)
        sides.append(w * np.conj(overlap) / abs(overlap))
    return 1j * np.vdot(bra, (sides[0] - sides[1]) / (2 * STEP))


def rescaled(matrix, e, filled):
    """Predicted velocity matrix: only filled-empty elements change."""
    out = matrix.copy()
    ratio = 1 + DELTA / (e[filled:, None] - e[None, :filled])
    out[filled:, :filled] *= ratio
    out[:filled, filled:] *= ratio.T
    return out


strength = tune(GAP0)


def plain(k):
    return bloch(k, strength)


full = scissored(plain)

# The smallest direct gap lies at the zone edge.
gaps = [direct_gap(plain, q) for q in np.linspace(0, EDGE, 41)]
assert np.argmin(gaps) == 40

# Velocity and position elements at three k points.
rows = []
for fraction in (1.0, 0.75, 0.5):
    k = fraction * EDGE
    e, u = eigh(plain(k))
    e_new, u_new = eigh(full(k))
    assert np.allclose(e_new[0], e[0], atol=1e-9)
    assert np.allclose(e_new[1:], e[1:] + DELTA, atol=1e-9)
    assert abs(abs(np.vdot(u_new[:, 1], u[:, 1])) - 1) < 1e-9
    old, new = slope(plain, k, u), slope(full, k, u)
    assert np.allclose(new, rescaled(old, e, 1), atol=1e-6)
    xi_old = position(plain, k, u[:, 1], u[:, 0])
    xi_new = position(full, k, u[:, 1], u[:, 0])
    assert abs(xi_old) > 1e-3 and abs(xi_new - xi_old) < 1e-6
    assert abs(old[1, 0] - 1j * (e[1] - e[0]) * xi_old) < 1e-5
    assert abs(new[1, 0] - 1j * (e_new[1] - e_new[0]) * xi_new) < 1e-5
    rows.append((fraction, e[1] - e[0], e_new[1] - e_new[0],
                 abs(old[1, 0]) / HBAR, abs(new[1, 0] - old[1, 0]) / HBAR,
                 abs(new[1, 0]) / HBAR, abs(new[1, 0] / old[1, 0]),
                 abs(xi_old), abs(xi_new)))

# Doubly degenerate filled and empty bands in a three-dimensional model.
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])


def degenerate(kx):
    ks = np.array([kx, 0.7, -0.3])
    h = (3.5 - np.cos(ks).sum()) * np.kron(sz, np.eye(2))
    for q, s in zip(ks, (sx, sy, sz)):
        h = h + np.sin(q) * np.kron(sx, s)
    return h


e, u = eigh(degenerate(0.4))
assert abs(e[0] - e[1]) < 1e-10 and abs(e[2] - e[3]) < 1e-10
old = slope(degenerate, 0.4, u)
new = slope(scissored(degenerate, 2), 0.4, u)
assert np.max(abs(old[2:, :2])) > 0.1
assert np.allclose(new, rescaled(old, e, 2), atol=1e-5)


# Uncorrected Hamiltonian that is itself nonlocal: v0 is no longer p/m.
def nonlocal_ham(k):
    beta = (-1.0)**ORDERS * np.exp(-0.5 * (0.08 * (k + ORDERS * G))**2)
    return plain(k) - 2.0 * np.outer(beta, beta)


k_test = 0.75 * EDGE
e, u = eigh(nonlocal_ham(k_test))
old = slope(nonlocal_ham, k_test, u)
new = slope(scissored(nonlocal_ham), k_test, u)
assert np.allclose(new, rescaled(old, e, 1), atol=1e-6)
p_over_m = u.conj().T @ np.diag(HBAR2_M * (k_test + ORDERS * G)) @ u
p_scaled = rescaled(p_over_m, e, 1)
p_miss = abs(p_scaled[1, 0] - new[1, 0]) / abs(new[1, 0])
assert p_miss > 0.05

# Shift that grows linearly with conduction energy.
STRETCH = 0.05
bottom = eigh(plain(EDGE), eigvals_only=True)[1]
e, u = eigh(plain(k_test))
old = slope(plain, k_test, u)
new = slope(scissored(plain, 1, STRETCH, bottom), k_test, u)
shift = DELTA + STRETCH * (e[1:] - bottom)
assert np.allclose(new[1:, 0], old[1:, 0] * (1 + shift / (e[1:] - e[0])),
                   atol=1e-5)
assert np.allclose(new[1:, 1:], (1 + STRETCH) * old[1:, 1:], atol=1e-5)
band_velocity_change = (new[1, 1] / old[1, 1]).real - 1

# Zone averages: oscillator sum and static response.
CELLS = 40
k_mesh = -EDGE + G * np.arange(CELLS) / CELLS
f_old = f_new = chi_old = chi_new = chi_naive = 0.0
lowest = []
for k in k_mesh:
    e, u = eigh(plain(k))
    lowest.append(u[:, 0])
    w_old = abs(slope(plain, k, u)[1:, 0])**2
    w_new = abs(slope(full, k, u)[1:, 0])**2
    t_old = e[1:] - e[0]
    t_new = t_old + DELTA
    f_old += 2 / HBAR2_M * np.sum(w_old / t_old) / CELLS
    f_new += 2 / HBAR2_M * np.sum(w_new / t_new) / CELLS
    chi_old += np.sum(w_old / t_old**3)
    chi_new += np.sum(w_new / t_new**3)
    chi_naive += np.sum(w_old / t_new**3)

# Real-space kernel of the filled-band projector and its range.
POINTS = 48
dx = PERIOD / POINTS
x_all = dx * np.arange(POINTS * CELLS)
waves = np.array([np.exp(1j * np.outer(x_all, k + ORDERS * G)) @ c
                  for k, c in zip(k_mesh, lowest)]) / np.sqrt(PERIOD)
kernel = waves[:, :POINTS].T @ waves.conj() / CELLS
length = CELLS * PERIOD
dist = x_all[None, :] - x_all[:POINTS, None]
dist = (dist + length / 2) % length - length / 2
norm = np.sum(abs(kernel)**2) * dx**2
mean_square = np.sum(abs(kernel)**2 * dist**2) * dx**2
assert abs(norm - 1) < 1e-8
assert abs(f_old - 1) < 1e-5
assert abs(f_new - (1 + DELTA * mean_square / HBAR2_M)) < 1e-4

# Finite cluster of three cells between hard walls, ordinary position operator.
N = 240
box = 3 * PERIOD
h = box / (N + 1)
x = h * np.arange(1, N + 1)
potential = 2 * strength * (np.cos(G * x) + SECOND * np.cos(2 * G * x + PHASE))
ham0 = np.diag(HBAR2_M / h**2 + potential)
ham0 -= 0.5 * HBAR2_M / h**2 * (np.eye(N, k=1) + np.eye(N, k=-1))
ec, uc = eigh(ham0)
assert ec[3] - ec[2] > 1.0
ham = ham0 + DELTA * uc[:, 3:] @ uc[:, 3:].T
x_cv = uc[:, 3:].T @ (x[:, None] * uc[:, :3])
t_cv = ec[3:, None] - ec[None, :3]

# Time evolution of a filled-empty superposition; p/m by differences in space.
ci, vi = np.unravel_index(np.argmax(abs(x_cv[:3])), (3, 3))
psi = (uc[:, vi] + 1j * uc[:, 3 + ci]) / np.sqrt(2)
ef, uf = eigh(ham)


def mean_x(t):
    phi = uf @ (np.exp(-1j * ef * t / HBAR) * (uf.T @ psi))
    return np.sum(x * abs(phi)**2)


dt = 1e-4
rate = (mean_x(dt) - mean_x(-dt)) / (2 * dt)
padded = np.concatenate(([0], psi, [0]))
p_rate = np.vdot(psi, -1j * HBAR2_M / HBAR
                 * (padded[2:] - padded[:-2]) / (2 * h)).real
pair_ratio = 1 + DELTA / t_cv[ci, vi]
assert abs(rate / (p_rate * pair_ratio) - 1) < 1e-4
assert abs(rate / p_rate - 1) > 0.05

# Static field: direct diagonalization against the sum over states.
force = 1e-3   # eV/nm


def filled_x(f):
    w = eigh(ham + np.diag(f * x))[1][:, :3]
    return np.sum(x[:, None] * w**2)


response = -(filled_x(force) - filled_x(-force)) / (2 * force)
by_position = 2 * np.sum(x_cv**2 / (t_cv + DELTA))
by_old_velocity = 2 * np.sum((x_cv * t_cv / (t_cv + DELTA))**2
                             / (t_cv + DELTA))
assert abs(response / by_position - 1) < 1e-4
assert by_old_velocity < 0.9 * response

# Neglected effects, for the same numbers.
deeper = tune(GAP0 + DELTA)


def local_ham(k):
    return bloch(k, deeper)


ul = eigh(local_ham(EDGE))[1]
xi_local = abs(position(local_ham, EDGE, ul[:, 1], ul[:, 0]))
q = 0.02


def curvature(hamiltonian):
    return (direct_gap(hamiltonian, EDGE + q) + direct_gap(hamiltonian, EDGE - q)
            - 2 * direct_gap(hamiltonian, EDGE)) / q**2


curve = curvature(plain)                 # hbar^2 / reduced mass
assert abs(curvature(full) / curve - 1) < 1e-5
mass = HBAR2_M / curve
EPSILON = 4.5                            # rough electronic permittivity
FIELD = 3.0                              # MV/cm
TEMP = 358.0                             # K
SHRINK = 0.4                             # meV/K, rough assumed coefficient
pull = FIELD * 0.1                       # eV/nm
gap = GAP0 + DELTA
exciton = RYDBERG * mass / EPSILON**2
broadening = (pull**2 * curve / 2)**(1 / 3)
tunnel = np.pi * gap**1.5 / (2 * np.sqrt(curve) * pull)
thermal = -gap / (2 * KB * TEMP) / np.log(10)

print(f"period {PERIOD} nm; uncorrected gap {GAP0} eV; scissor {DELTA} eV")
print(f"first Fourier coefficient of potential {strength:.4f} eV")
print(f"second/first harmonic {SECOND}, phase {PHASE:.4f} rad")
for r in rows:
    print(f"k = {r[0]:.2f} of zone edge:")
    print(f"  transition energy before, after {r[1]:.4f}, {r[2]:.4f} eV")
    print(f"  |v0|, |added term|, |v| {r[3]:.4f}, {r[4]:.4f}, {r[5]:.4f} nm/fs")
    print(f"  velocity ratio {r[6]:.4f}; energy ratio {r[2] / r[1]:.4f}")
    print(f"  |position| before, after {r[7]:.5f}, {r[8]:.5f} nm")
print(f"edge strength if v0 is kept: {(rows[0][3] / rows[0][5])**2:.4f} of correct")
print(f"rms range of filled-band kernel {np.sqrt(mean_square):.4f} nm")
print(f"mean sum of |position|^2, Omega {mean_square / 2:.6f} nm^2")
print(f"oscillator sum before, after {f_old:.5f}, {f_new:.5f}")
print(f"static response after/before {chi_new / chi_old:.4f}")
print(f"same with v0 kept by mistake {chi_naive / chi_old:.4f}")
print(f"nonlocal H0: error of rescaled p/m {100 * p_miss:.1f} %")
print(f"cluster: pair transition energy before {t_cv[ci, vi]:.4f} eV")
print(f"cluster: d<x>/dt from time evolution {rate:.5f} nm/fs")
print(f"cluster: p/m alone {p_rate:.5f} nm/fs")
print(f"cluster: p/m times energy ratio {p_rate * pair_ratio:.5f} nm/fs")
print(f"cluster: static response, direct {response:.6f} nm^2/eV")
print(f"cluster: from unchanged position {by_position:.6f} nm^2/eV")
print(f"cluster: from v0, corrected energy {by_old_velocity:.6f} nm^2/eV")
print("neglected effects:")
print(f"local potential opening whole gap: |position| {xi_local:.5f} nm")
print(f"  change of position element {100 * (xi_local / rows[0][7] - 1):.1f} %")
print(f"shift slope {STRETCH}: band velocity {100 * band_velocity_change:+.1f} %")
print(f"reduced mass {mass:.4f} m_e; permittivity {EPSILON} (rough)")
print(f"hydrogenic exciton binding (rough) {exciton:.3f} eV")
print(f"  with mass halved, doubled {exciton / 2:.3f}, {exciton * 2:.3f} eV")
print(f"field {FIELD} MV/cm: edge broadening energy {broadening:.3f} eV")
print(f"  two-band tunnelling exponent (order of size) {tunnel:.0f}")
print(f"gap shrinkage 300 to {TEMP:.0f} K at {SHRINK} meV/K (rough): "
      f"{SHRINK * (TEMP - 300) / 1000:.3f} eV")
print(f"log10 of exp(-gap/2kT) at {TEMP:.0f} K: {thermal:.1f}")
print("done: every assertion held")
```

Running it gives:

```
period 0.51 nm; uncorrected gap 4.1 eV; scissor 1.7 eV
first Fourier coefficient of potential 2.1128 eV
second/first harmonic 0.2, phase 1.5708 rad
k = 1.00 of zone edge:
  transition energy before, after 4.1000, 5.8000 eV
  |v0|, |added term|, |v| 0.7544, 0.3128, 1.0671 nm/fs
  velocity ratio 1.4146; energy ratio 1.4146
  |position| before, after 0.12110, 0.12110 nm
k = 0.75 of zone edge:
  transition energy before, after 4.3665, 6.0665 eV
  |v0|, |added term|, |v| 0.7110, 0.2768, 0.9878 nm/fs
  velocity ratio 1.3893; energy ratio 1.3893
  |position| before, after 0.10718, 0.10718 nm
k = 0.50 of zone edge:
  transition energy before, after 5.0782, 6.7782 eV
  |v0|, |added term|, |v| 0.6207, 0.2078, 0.8285 nm/fs
  velocity ratio 1.3348; energy ratio 1.3348
  |position| before, after 0.08045, 0.08045 nm
edge strength if v0 is kept: 0.4997 of correct
rms range of filled-band kernel 0.1246 nm
mean sum of |position|^2, Omega 0.007764 nm^2
oscillator sum before, after 1.00000, 1.34642
static response after/before 0.7315
same with v0 kept by mistake 0.3933
nonlocal H0: error of rescaled p/m 24.3 %
cluster: pair transition energy before 4.4766 eV
cluster: d<x>/dt from time evolution 0.95258 nm/fs
cluster: p/m alone 0.69040 nm/fs
cluster: p/m times energy ratio 0.95258 nm/fs
cluster: static response, direct 0.006188 nm^2/eV
cluster: from unchanged position 0.006188 nm^2/eV
cluster: from v0, corrected energy 0.003474 nm^2/eV
neglected effects:
local potential opening whole gap: |position| 0.09016 nm
  change of position element -25.5 %
shift slope 0.05: band velocity +5.0 %
reduced mass 0.3280 m_e; permittivity 4.5 (rough)
hydrogenic exciton binding (rough) 0.220 eV
  with mass halved, doubled 0.110, 0.441 eV
field 3.0 MV/cm: edge broadening energy 0.219 eV
  two-band tunnelling exponent (order of size) 152
gap shrinkage 300 to 358 K at 0.4 meV/K (rough): 0.023 eV
log10 of exp(-gap/2kT) at 358 K: -40.8
done: every assertion held
```
